# Vibrations of released films: relax the prestress, then add geometric stiffness

## A cantilever that forgets its stress

A film bonded to a thick wafer would, if free, be longer than the wafer allows by a relative amount $e_0>0$ in both in-plane directions. The bond holds it in compression. Now cut the film into a narrow strip of length $L$ and remove the wafer beneath it, leaving one end attached. The tip moves outward by $e_0L$, the axial force falls to zero, and the strip vibrates as a stress-free cantilever.

For thickness $h$, density $\rho$ and Young modulus $E$ along the strip, the lowest bending frequency is
$$f=\frac{3.516}{2\pi L^2}\,h\sqrt{\frac{E}{12\rho}} .$$
The factor 3.516 is $z^2$, with $z$ the smallest positive root of $1+\cos z\cosh z=0$, the condition for a clamped-free beam.

Take $h=0.25$ µm, $L=12$ µm, $e_0=4\times10^{-4}$, $E=61.05$ GPa and $\rho=4800$ kg/m³. The tip moves by 4.8 nm and $f=1.000$ MHz. If the wafer stress, here $-38$ MPa, is instead left in the undeformed strip, a finite-element calculation gives $\omega^2<0$, with $f=4.55\,i$ MHz. It predicts violent buckling of a strip that carries no force. A displacement of 4.8 nm hardly changes the geometry, but it removes the axial force. Within about one strip width of the clamp, transverse, axial and shear stresses remain, with no net axial force on any cross-section.

## Which stiffness belongs to a vibration

Let $q$ hold the nodal displacements, $U(q)$ the elastic energy and $M$ the mass matrix. About any state $q_0$, with $q=q_0+\eta$,
$$U=U(q_0)+g^T\eta+\tfrac12\eta^TK\eta+\dots,\qquad g=U'(q_0),\quad K=U''(q_0),$$
so that $M\ddot\eta=-g-K\eta$ to first order. If $g\ne0$, a constant force drives the film away from $q_0$, and $K$ changes on the way. Free vibration needs a state $q_s$ with
$$U'(q_s)=0,\qquad U''(q_s)\ \text{positive definite},$$
and then $U''(q_s)v=\omega^2Mv$.

The two conditions guard against different faults. The frozen cantilever violates the first: an unbalanced force acts on its tip. A straight bridge compressed beyond its buckling load satisfies the first but violates the second. Frozen stress gives the right answer when release changes neither stress nor shape.

The model below assumes linear elasticity, moderate rotations, a slender uniform film, ideal clamps, small amplitude and no damping. Tensile stress and force are positive. The motion is bending out of the film plane.

## Release of the long edges

Consider a cubic crystal film on a (001) surface, with $x$ and $y$ along ⟨100⟩. With compliances $S_{11},S_{12}$ and no stress on the surface,
$$\varepsilon_x=e_0+S_{11}\sigma_x+S_{12}\sigma_y,$$
and likewise for $y$. On the wafer $\varepsilon_x=\varepsilon_y=0$ and $\sigma_x=\sigma_y=\sigma_0$, so
$$\sigma_0=-M_be_0,\qquad M_b=\frac1{S_{11}+S_{12}} .$$
Cutting a narrow bridge frees the long edges, so $\sigma_y=0$. The clamped ends still impose $\varepsilon_x=0$ while the bridge is straight. Hence $\sigma_x=-e_0/S_{11}=-Ee_0$, and
$$\frac{\sigma_x}{\sigma_0}=\frac{E}{M_b}=1+\frac{S_{12}}{S_{11}}=1-\nu,$$
where $\nu=-S_{12}/S_{11}$ is the Poisson ratio for this direction.

InP is a useful example because its anisotropy matters here. Rough elastic constants give $M_b=94.9$ GPa, $E_{[100]}=61.05$ GPa and $E_{[110]}=93.4$ GPa. The released stress is therefore 64% of the wafer stress along [100], but 98% along [110]. For a straight bridge along [110] that is not close to buckling, frozen stress is nearly right; along [100] it is not. The bridges below lie along [100].

## Energy and tangent stiffness

Let $u(x)$ be the axial and $w(x)$ the transverse displacement. For moderate rotations, the strain at height $z$ from the mid-plane is $u'+\tfrac12w'^2-zw''$. Integrating $\tfrac12E(\varepsilon-e_0)^2$ over the cross-section removes the term linear in $z$:
$$U=\tfrac12EA\int(u'+\tfrac12w'^2-e_0)^2dx+\tfrac12EI\int w''^2dx,$$
with width $b$, $A=bh$ and $I=bh^3/12$.

Divide the beam into elements of length $l$. Within an element $w=\sum_iN_id_i$, where $d=(w_1,\theta_1,w_2,\theta_2)$ holds end deflections and slopes. With $s=x/l$,
$$N=\bigl(1-3s^2+2s^3,\ l(s-2s^2+s^3),\ 3s^2-2s^3,\ l(s^3-s^2)\bigr).$$
Define $G_{ij}=\int N_i'N_j'dx$ and $B_{ij}=\int N_i''N_j''dx$.

A linear $u$ inside the element cannot cancel the variation of $w'^2$, and this would add false membrane stiffness. Instead, minimize over the interior $u$ with its end values fixed. These values fix the mean strain
$$\bar\varepsilon=\frac{u_2-u_1}{l}+\frac{d^TGd}{2l}.$$
For a given mean, the integral of a square is smallest when the integrand is uniform, so
$$U_e=\tfrac12EAl(\bar\varepsilon-e_0)^2+\tfrac12EI\,d^TBd .$$
This agrees with static axial equilibrium, which makes the force uniform when no axial load acts along the beam.

Order the element variables as $(u_1,u_2,d)$, and let
$$\beta=\frac{\partial\bar\varepsilon}{\partial q}=\frac1l(-1,\,1,\,Gd),\qquad N_e=EA(\bar\varepsilon-e_0).$$
The first derivative of the energy is
$$g_e=N_el\,\beta+(0,0,EI\,Bd).$$
In the second derivative, $\partial N_e/\partial q=EA\,\beta$, and $\partial\beta/\partial q$ is $G/l$ in the bending block. Thus
$$K_e=EAl\,\beta\beta^T+N_eG+EI\,B,$$
where $G$ and $B$ act on $d$ alone. The middle term is the geometric stiffness; compression makes it negative. The first term is also shape dependent: in a buckled film it couples bending to stretching. A frozen calculation sets $d=0$ and $N_e=\sigma_0A$.

Axial waves are much faster than the bending modes sought, so $u$ may follow statically. The axial rows give $K_{uu}\eta_u+K_{uw}\eta_w=0$. Eliminating $\eta_u$ leaves
$$\hat K=K_{ww}-K_{wu}K_{uu}^{-1}K_{uw},\qquad \hat Kv=\omega^2M_{ww}v,$$
where $M_{ww}$ is assembled from $\rho A\int N_iN_jdx$. For these supports $K_{uu}$ is positive definite. Completing the square in $\eta_u$ then shows that $K$ is positive definite precisely when $\hat K$ is, so the small problem also decides stability.

## Pseudocode

```
input: geometry, E, rho, e0, supports
q = 0
assemble g, K
q_u = q_u - solve(K_uu, g_u)      # in-plane relaxation
assemble K; condense; find lowest pair (omega2, v)
if omega2 < 0:
    q_w = q_w + h * v / max|deflection of v|
    repeat:
        assemble U, g, K
        stop if |g| is below the force tolerance
        K = V diag(lam) V^T
        p = -V diag(1/|lam|) V^T g
        t = 1
        while U(q + t p) > U(q): t = t/2
        q = q + t p
assemble K at the relaxed q
condense; solve for all required modes
reject the state if any omega2 <= 0
```

While $w=0$, the energy is quadratic in $u$, so one in-plane step suffices. The displacement along $v$ is needed because a straight beam feels no sideways force, even when it is unstable. The absolute values make $p$ a descent direction:
$$g^Tp=-\sum_k\frac{(v_k^Tg)^2}{|\lambda_k|}<0\quad\text{for }g\ne0 .$$
Plain Newton iteration lacks this property and may return to the saddle. Near a stable minimum all $\lambda_k>0$, and the step becomes the ordinary Newton step.

## The straight bridge

With both ends clamped and $w=0$, the relaxed force is $N=-EAe_0$. Bending obeys $\rho A\ddot w+EIw''''-Nw''=0$. Measure $x$ in units of $L$ and set
$$P=-\frac{NL^2}{EI},\qquad\Omega^2=\frac{\rho AL^4\omega^2}{EI},$$
to obtain $\phi''''+P\phi''=\Omega^2\phi$.

At buckling $\Omega=0$. With $P=k^2$, the solution is $\phi=a_0+a_1x+c\cos kx+d\sin kx$. The conditions at $x=0$ give $a_0=-c$ and $a_1=-kd$. Those at $x=1$ become
$$c(\cos k-1)+d(\sin k-k)=0,\qquad -c\sin k+d(\cos k-1)=0.$$
A nonzero solution requires $2-2\cos k-k\sin k=0$, or
$$2\sin\tfrac k2\left(2\sin\tfrac k2-k\cos\tfrac k2\right)=0 .$$
The smallest positive root is $k=2\pi$; the second factor first vanishes beyond it. Since $P=12e_0L^2/h^2$, the critical strain is
$$e_{cr}=\frac{\pi^2h^2}{3L^2},\qquad L_c=\frac{\pi h}{\sqrt{3e_0}} .$$
Frozen wafer stress replaces $e_0$ by $M_be_0/E$, giving a critical length $L_c\sqrt{E/M_b}$. For the example these lengths are 22.7 µm and 18.2 µm. Between them, the frozen calculation predicts buckling of a bridge that is straight and stable in the relaxed model.

A hand estimate of the frequency uses the buckling shape $\phi=1-\cos2\pi x$. Its integrals are $\int\phi''^2=8\pi^4$, $\int\phi'^2=2\pi^2$ and $\int\phi^2=3/2$. Therefore
$$\Omega^2\simeq\frac{8\pi^4-2\pi^2P}{3/2}=\frac{16\pi^4}{3}(1-\lambda),\qquad\lambda=\frac{e_0}{e_{cr}} .$$
This is an upper estimate of the lowest $\Omega^2$, because the shape is restricted.

## The buckled bridge

For $e_0>e_{cr}$, the static equation $EIw''''-Nw''=0$ has the solution, now with $x$ a length,
$$w_s=\frac a2\left(1-\cos\frac{2\pi x}{L}\right),\qquad N=-\frac{4\pi^2EI}{L^2}=-EAe_{cr}.$$
The mean of $\tfrac12w_s'^2$ is $\pi^2a^2/(4L^2)$. Equating $EA$ times this mean less $e_0$ to $N$ yields
$$a=\frac{2L}{\pi}\sqrt{e_0-e_{cr}} .$$
Buckling thus holds the force at its critical value and turns the remaining strain into height.

Now put $w=w_s+\eta$. The force changes by $\delta N=(EA/L)\int w_s'\eta'dx$, and the linear equation is
$$\rho A\ddot\eta+EI\eta''''+EAe_{cr}\eta''-\frac{EA}{L}w_s''\int_0^Lw_s'\eta'dx=0.$$
For a mode antisymmetric about midspan, $\eta'$ is even and $w_s'$ is odd. The integral vanishes, so these frequencies do not depend on $e_0$ on the buckled branch. Symmetric modes stretch the film and do depend on it.

The behaviour at onset follows from the energy of the buckling shape. With $\kappa=\pi^2/(4L^2)$,
$$U(a)=\tfrac12EAL(\kappa a^2-e_0)^2+EAL\,e_{cr}\kappa a^2 ,$$
where the last term is the bending energy. Differentiation gives
$$U'=2EAL\kappa\,a(\kappa a^2-e_0+e_{cr}).$$
The second derivative is $2EAL\kappa(e_{cr}-e_0)$ at $a=0$ and $4EAL\kappa(e_0-e_{cr})$ at the buckled minimum. At onset the buckling shape is an exact mode with $\omega=0$. Away from onset its coupling to other shapes is proportional to $e_0-e_{cr}$ on both branches, and alters the lowest $\omega^2$ only at order $(e_0-e_{cr})^2$. At onset the slope of $\omega^2$ against $e_0$ therefore changes by the factor $-2$. At $L=32$ µm, finite elements give a ratio of 1.999 between $f_1^2$ at strains 0.5% above and 0.5% below onset.

## Three bridges cut from one film

The width is 1 µm; thickness, density and $e_0$ are those of the cantilever. Each bridge has 40 elements. The column "Straight" relaxes the edges but keeps the bridge straight. All frequencies are $f_1$ in MHz, and $i$ marks growing motion.

| $L$ (µm) | $\lambda$ | Frozen | Straight | Relaxed |
|---:|---:|---:|---:|---:|
| 12 | 0.280 | 4.816 | 5.424 | 5.424 |
| 20 | 0.778 | 1.074$i$ | 1.094 | 1.094 |
| 32 | 1.992 | 1.814$i$ | 0.937$i$ | 1.224 |

At 12 µm, frozen stress puts the frequency 11.2% below the relaxed value. At 20 µm it changes the verdict from stable to unstable. The hand estimate shows the scale:
$$\Omega\simeq\sqrt{519.5(1-0.778)}=10.7,$$
$$f=\frac{\Omega h}{2\pi L^2}\sqrt{\frac{E}{12\rho}}\simeq1.10\text{ MHz}.$$

At 32 µm, relaxing the edges is not enough, since the straight state is a saddle. Here $e_{cr}=2.008\times10^{-4}$, so
$$a=\frac{2(32)}{\pi}\sqrt{1.992\times10^{-4}}=0.288\text{ µm}.$$
The compressive force falls from 6.11 µN in the straight state to 3.06 µN. Reducing $e_0$ to $3\times10^{-4}$ lowers $f_1$ from 1.224 to 0.885 MHz but leaves the antisymmetric $f_2$ at 1.775 MHz.

## Cost, stability and failure modes

Assembly costs $O(n)$ for $n$ elements. The dense eigenvalue solutions in the pseudocode cost $O(n^3)$ each, which is small for 40 elements. The 32 µm bridge needed four descent steps. For a large mesh, keep the axial variables and use sparse factorization, because condensation fills the matrix.

**Proximity to buckling.** From $f\propto\sqrt{1-\lambda}$ at fixed length,
$$\frac{\delta f}{f}\simeq-\frac{\lambda}{2(1-\lambda)}\frac{\delta e_0}{e_0}.$$
At 20 µm the factor is 1.75. Near the clamps the transverse stress is not fully released; a two-dimensional plane-stress finite-element calculation gives a force a little under 1% larger than $EAe_0$. This lowers the frequency by about 1.6%, as the factor predicts. The size depends on the model: three-dimensional elasticity with fully held end faces gives an excess of 0.7% and a shift of 1.3%. At 40 µm the relative excess is half as large, consistent with end zones of fixed length.

**Wrong branch.** The buckled states $\pm w_s$ have equal energy, and the initial displacement selects one. In a more complicated film, descent may stop at a saddle, which the last line of the pseudocode rejects. Even a stable state found this way need not be the one reached during etching. Following the release in small steps is then safer.

**Strain gradient.** A uniform gradient through the thickness adds a preferred curvature $\kappa_0$. In beam theory its linear energy, $-EI\kappa_0\int w''dx=-EI\kappa_0[w']_0^L$, vanishes for ideal clamps. It does not vanish for a cantilever, which curls, or for anchors that rotate. In a film of finite width, ideal clamps also hold back the transverse curl, and this leaves a small bow.

**The real device.** Thicknesses of a few tenths of a micrometre, lengths of tens of micrometres and stresses of tens of MPa are rough but plausible values for released InP structures. The assumption most at risk is the ideal clamp, because the release etch also undercuts the anchors. If 0.5 µm of undercut at each end is treated as extra bridge length, the 20 µm bridge loses 27% of its frequency. Heating it by 10 K relative to the chip, with a rough expansion coefficient of $4.6\times10^{-6}$ K⁻¹, lowers the frequency by 23%. In beam theory the extra force of the clamp zones, undercut and heating together raise $\lambda$ to about 0.96; the stiffening of the ends described below brings it to about 0.95. This is still below buckling but with little margin. The 1.094 MHz is thus a property of the ideal model, not a prediction for a fabricated device to three digits.

Beam theory also ignores that the clamps suppress the transverse curvature accompanying bending. This stiffens the ends and raises the frequency of the 20 µm bridge by about 3% in three-dimensional elasticity. It outweighs the extra force of the clamp zones, so the net effect of ideal clamps is a rise of about 1.7%. Shear flexibility lowers its buckling force by only about 0.08%. The model describes a bridge in vacuum: air at atmospheric pressure would damp the motion and, because its viscous layer is wider than the bridge, add roughly 1% to the moving mass. Equipartition at 300 K gives an rms midpoint motion of 0.10 nm, far below the thickness. For the buckled bridge, the largest slope is 0.028, which supports the moderate-rotation strain, and restoring axial inertia changes $f_1$ by less than 0.001%.
